# Why a clear assist brightens or dims a coherently imaged contact: a numerical check

```python
# Result under test: a clear assist adds a real field e to the main field E0 of
# a coherently imaged contact, so the intensity changes by e*(2*E0 + e).
# Equal signs brighten; opposite signs dim if |e| < 2|E0|.
# The field e is the displaced kernel K(r) = f0*J1(2*pi*f0*r)/r integrated over
# the assist opening, with f0 = NA/wavelength. Lengths are in nm at wafer scale.
# Fields and intensities are relative to an open mask (clear field = 1).
# An opening is (centre x, centre y, side, complex transmission).
import numpy as np
from scipy.special import j0, j1, jn_zeros
from scipy.optimize import brentq

WAVELENGTH, NA = 193.0, 0.60
MAIN_SIDE, ASSIST_SIDE = 160.0, 70.0
PLACES = (260.0, 430.0)
SIGMA, DEFOCUS, BLUR = 0.3, 100.0, 20.0
DIPOLE = 0.6
TOPO_AMPLITUDE, TOPO_PHASE_DEG = 0.8, 20.0
REDUCTION = 4.0
f0 = NA / WAVELENGTH
MAIN = [(0.0, 0.0, MAIN_SIDE, 1.0)]


def disc(radius, n_radial, n_angle):
    """Quadrature nodes and weights on a disc."""
    u, w = np.polynomial.legendre.leggauss(n_radial)
    r = radius * (u + 1) / 2
    wr = w * radius / 2 * r * 2 * np.pi / n_angle
    phi = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    return (np.outer(r, np.cos(phi)).ravel(),
            np.outer(r, np.sin(phi)).ravel(), np.repeat(wr, n_angle))


PUPIL = disc(f0, 48, 96)


def assist(d, transmission=1.0):
    return [(d, 0.0, ASSIST_SIDE, transmission)]


# Road 1: sum of the mask spectrum over the pupil
def pupil_field(openings, x=0.0, y=0.0, source=(0.0, 0.0), defocus=0.0,
                pupil=PUPIL, pupil_filter=1.0):
    fx, fy, weight = pupil
    gx, gy = fx - source[0], fy - source[1]
    spectrum = 0
    for cx, cy, side, t in openings:
        spectrum = spectrum + (t * side**2 * np.sinc(gx * side)
                               * np.sinc(gy * side)
                               * np.exp(-2j * np.pi * (gx * cx + gy * cy)))
    phase = 2 * np.pi * (fx * x + fy * y)
    if defocus:
        cosine = np.sqrt(1 - WAVELENGTH**2 * (fx**2 + fy**2))
        phase = phase + 2 * np.pi * defocus / WAVELENGTH * (cosine - 1)
    return np.sum(weight * pupil_filter * spectrum * np.exp(1j * phase))


def intensity(openings, x=0.0, y=0.0, **options):
    return abs(pupil_field(openings, x, y, **options))**2


# Road 2: real-space integration of the kernel over the openings
def kernel(r):
    r = np.maximum(r, 1e-9)
    return f0 * j1(2 * np.pi * f0 * r) / r


def defocused_kernel(r):
    u, w = np.polynomial.legendre.leggauss(60)
    f = f0 * (u + 1) / 2
    phase = (2 * np.pi * DEFOCUS / WAVELENGTH
             * (np.sqrt(1 - (WAVELENGTH * f)**2) - 1))
    weight = np.pi * f0 * w * f * np.exp(1j * phase)
    return j0(2 * np.pi * np.asarray(r)[..., None] * f) @ weight


def mask_points(opening):
    cx, cy, side, t = opening
    u, w = np.polynomial.legendre.leggauss(14)
    px, py = np.meshgrid(cx + side * u / 2, cy + side * u / 2)
    return px.ravel(), py.ravel(), (t * np.outer(w, w) * side**2 / 4).ravel()


def kernel_field(openings, x=0.0, y=0.0, k=kernel):
    total = 0
    for opening in openings:
        px, py, w = mask_points(opening)
        total = total + np.sum(w * k(np.hypot(x - px, y - py)))
    return total


def coherence_pair(a, b, coherence):
    ax, ay, aw = mask_points(a)
    bx, by, bw = mask_points(b)
    mutual = coherence(ax[:, None] - bx, ay[:, None] - by)
    return (aw * kernel(np.hypot(ax, ay))) @ mutual @ (
        bw * kernel(np.hypot(bx, by)))


def disc_coherence(dx, dy):
    z = np.maximum(2 * np.pi * SIGMA * f0 * np.hypot(dx, dy), 1e-9)
    return 2 * j1(z) / z


def dipole_coherence(dx, dy):
    return np.cos(2 * np.pi * DIPOLE * f0 * dx) + 0 * dy


def source_intensity(openings, points, weights):
    return sum(w * intensity(openings, source=s)
               for s, w in zip(points, weights))


sx, sy, sw = disc(SIGMA * f0, 8, 16)
DISC_SOURCE = (list(zip(sx, sy)), sw / sw.sum())
DIPOLE_SOURCE = ([(DIPOLE * f0, 0.0), (-DIPOLE * f0, 0.0)], [0.5, 0.5])


def vector_intensity(openings):
    """Unpolarized light, image in air, with the radiometric factor."""
    a, b = WAVELENGTH * PUPIL[0], WAVELENGTH * PUPIL[1]
    s2 = a**2 + b**2
    g = np.sqrt(1 - s2)
    radiometric = ((1 - s2 / REDUCTION**2) / (1 - s2))**0.25
    cross = -a * b * (1 - g) / s2
    parts = ((b**2 + a**2 * g) / s2, cross, -a,
             cross, (a**2 + b**2 * g) / s2, -b)
    return 0.5 * sum(intensity(openings, pupil_filter=radiometric * p)
                     for p in parts)


def blurred_intensity(openings):
    u, w = np.polynomial.hermite.hermgauss(7)
    shift = np.sqrt(2) * BLUR * u
    return sum(wi * wj / np.pi * intensity(openings, xi, yj)
               for xi, wi in zip(shift, w) for yj, wj in zip(shift, w))


def percent(model, extra):
    bare = model(MAIN)
    return 100 * (model(MAIN + extra) - bare) / bare


# Kernel against the pupil integral, using a tiny opening as a point
for r in (50.0, 260.0, 430.0):
    tiny = [(r, 0.0, 0.01, 1.0)]
    assert abs(pupil_field(tiny) / 1e-4 - kernel(r)) < 1e-7 * kernel(0.0)

zeros = jn_zeros(1, 3) / (2 * np.pi * f0)
extrema = jn_zeros(2, 2) / (2 * np.pi * f0)
radii = np.arange(100.0, 500.0, 0.05)
k_scan = kernel(radii)
assert abs(radii[np.argmin(k_scan)] - extrema[0]) < 0.1
outer = radii > zeros[1]
assert abs(radii[outer][np.argmax(k_scan[outer])] - extrema[1]) < 0.1

# Change at the contact centre against assist distance
E0 = kernel_field(MAIN)
I0 = intensity(MAIN)
distances = np.arange(120.0, 561.0, 10.0)
changes = np.array([intensity(MAIN + assist(d)) - I0 for d in distances])
added = np.array([kernel_field(assist(d)) for d in distances])
road_gap = np.max(abs(changes - added * (2 * E0 + added)))
assert road_gap < 1e-9
away = np.min(abs(distances[:, None] - zeros), axis=1) > 5.0
assert np.all(np.sign(changes[away]) == np.sign(kernel(distances[away])))
neutral = [brentq(lambda d: kernel_field(assist(d)), z - 20, z + 20)
           for z in zeros[:2]]
for d, inner_sign in zip(neutral, (1, -1)):
    assert inner_sign * (intensity(MAIN + assist(d - 2)) - I0) > 0
    assert inner_sign * (intensity(MAIN + assist(d + 2)) - I0) < 0

# Control: a smooth Gaussian pupil has no negative ring
wide = disc(4 * f0, 80, 128)
gauss = np.exp(-2 * (wide[0]**2 + wide[1]**2) / f0**2)
smooth = dict(pupil=wide, pupil_filter=gauss)
smooth_bare = intensity(MAIN, **smooth)
smooth_change = np.array([intensity(MAIN + assist(d), **smooth) - smooth_bare
                          for d in distances])
assert np.all(smooth_change > 0)

# All sign cases along a line through contact and assist
line = np.arange(0.0, 501.0, 5.0)
line_main = np.array([kernel_field(MAIN, x) for x in line])
line_add = np.array([kernel_field(assist(PLACES[0]), x) for x in line])
line_change = np.array([intensity(MAIN + assist(PLACES[0]), x)
                        - intensity(MAIN, x) for x in line])
same = line_main * line_add > 0
weak = abs(line_add) < 2 * abs(line_main)
assert np.all(line_change[same] > 0)
assert np.all(line_change[~same & weak] < 0)
assert np.all(line_change[~same & ~weak] > 0)
assert min(same.sum(), (~same & weak).sum(), (~same & ~weak).sum()) > 0

print(f"Wavelength: {WAVELENGTH:.0f} nm; NA: {NA:.2f}")
print(f"Contact side: {MAIN_SIDE:.0f} nm; assist side: {ASSIST_SIDE:.0f} nm")
print(f"Wavelength/NA: {1 / f0:.1f} nm")
print("Kernel zeros: " + ", ".join(f"{z:.1f}" for z in zeros) + " nm")
print(f"Kernel minimum at {extrema[0]:.1f} nm, K/K(0) = "
      f"{kernel(extrema[0]) / kernel(0.0):.4f}")
print(f"Next maximum at {extrema[1]:.1f} nm, K/K(0) = "
      f"{kernel(extrema[1]) / kernel(0.0):.4f}")
print(f"Neutral distances, finite assist: {neutral[0]:.1f}, "
      f"{neutral[1]:.1f} nm")
print(f"Bare contact centre: field {E0:.4f}, intensity {I0:.4f} (clear = 1)")
print(f"Distances tested: {len(distances)}, from {distances[0]:.0f} to "
      f"{distances[-1]:.0f} nm")
print(f"Largest gap between the two roads: {road_gap:.1e} (clear = 1)")
print(f"Line points, assist at {PLACES[0]:.0f} nm: same sign, brighter: "
      f"{same.sum()}")
print(f"  opposite sign, weak, dimmer: {(~same & weak).sum()}")
print(f"  opposite sign, not weak, brighter: {(~same & ~weak).sum()}")
exception = line[~same & ~weak]
print("  first positions of these exceptions: "
      + ", ".join(f"{x:.0f}" for x in exception[:12]) + " nm")

threshold = intensity(MAIN, 0.0, MAIN_SIDE / 2)
print(f"Threshold that prints the bare contact at {MAIN_SIDE:.0f} nm: "
      f"{threshold:.4f} (clear = 1)")
topo = TOPO_AMPLITUDE * np.exp(1j * np.deg2rad(TOPO_PHASE_DEG))

for d in PLACES:
    extra = assist(d)
    e = kernel_field(extra)
    sign = np.sign(kernel(d))
    ideal = percent(intensity, extra)
    four = [(d, 0.0, ASSIST_SIDE, 1.0), (-d, 0.0, ASSIST_SIDE, 1.0),
            (0.0, d, ASSIST_SIDE, 1.0), (0.0, -d, ASSIST_SIDE, 1.0)]
    four_change = percent(intensity, four)
    assert abs(four_change - 100 * ((1 + 4 * e / E0)**2 - 1)) < 1e-6
    width = 2 * brentq(lambda y: intensity(MAIN + extra, 0.0, y) - threshold,
                       40.0, 130.0)
    assert sign * (width - MAIN_SIDE) > 0
    reversed_change = percent(intensity, assist(d, -1.0))
    assert sign * reversed_change < 0

    # Defocus: complex fields from the defocused kernel
    zm = kernel_field(MAIN, k=defocused_kernel)
    ze = kernel_field(extra, k=defocused_kernel)
    direct = (intensity(MAIN + extra, defocus=DEFOCUS)
              - intensity(MAIN, defocus=DEFOCUS))
    assert abs(direct - 2 * (np.conj(zm) * ze).real - abs(ze)**2) < 1e-9

    # Extended sources: source sum against mutual coherence
    for source, coherence in ((DISC_SOURCE, disc_coherence),
                              (DIPOLE_SOURCE, dipole_coherence)):
        direct = (source_intensity(MAIN + extra, *source)
                  - source_intensity(MAIN, *source))
        formula = (2 * coherence_pair(MAIN[0], extra[0], coherence)
                   + coherence_pair(extra[0], extra[0], coherence))
        assert abs(direct - formula) < 1e-8

    partial = percent(lambda m: source_intensity(m, *DISC_SOURCE), extra)
    dipole = percent(lambda m: source_intensity(m, *DIPOLE_SOURCE), extra)
    defocused = percent(lambda m: intensity(m, defocus=DEFOCUS), extra)
    vector = percent(vector_intensity, extra)
    blurred = percent(blurred_intensity, extra)
    thick = percent(intensity, assist(d, topo))
    for value in (ideal, partial, defocused, vector, blurred, thick):
        assert sign * value > 0
    if sign < 0:
        assert dipole > 0

    site_main, site_add = kernel_field(MAIN, d), kernel_field(extra, d)
    site_before, site_after = intensity(MAIN, d), intensity(MAIN + extra, d)
    assert abs(site_after - (site_main + site_add)**2) < 1e-9
    peak = max(intensity(MAIN + extra, x)
               for x in np.arange(d - 50, d + 51, 2.0))
    assert peak < threshold

    print(f"ASSIST AT {d:.0f} nm: added field at contact centre {e:+.5f}")
    print(f"  cross term {2 * E0 * e:+.5f}, squared term {e * e:.5f} "
          "(clear = 1)")
    print(f"  centre intensity {intensity(MAIN + extra):.4f} (clear = 1), "
          f"change {ideal:+.2f} %")
    print(f"  change with four assists: {four_change:+.2f} %")
    print(f"  printed width across the assist axis: {width:.1f} nm")
    print(f"  change with a 180 degree assist: {reversed_change:+.2f} %")
    print(f"  at assist site: main field {site_main:+.4f}, "
          f"added field {site_add:+.4f}")
    print(f"  site intensity before {site_before:.4f}, after "
          f"{site_after:.4f} (clear = 1)")
    print(f"  peak within 50 nm of the site: {peak:.4f} (clear = 1)")
    print(f"  change, source sigma {SIGMA:.1f}: {partial:+.2f} %")
    print(f"  change, defocus {DEFOCUS:.0f} nm: {defocused:+.2f} %")
    print(f"  change, vector imaging in air: {vector:+.2f} %")
    print(f"  change, resist blur std dev {BLUR:.0f} nm: {blurred:+.2f} %")
    print(f"  change, assist amplitude {TOPO_AMPLITUDE:.1f} and phase "
          f"{TOPO_PHASE_DEG:.0f} deg: {thick:+.2f} %")
    print(f"  change, dipole at {DIPOLE:.1f} of pupil radius: {dipole:+.2f} %")

index = int(np.argmin(abs(distances - PLACES[0])))
print(f"Gaussian pupil, assist at {distances[index]:.0f} nm: change "
      f"{100 * smooth_change[index] / smooth_bare:+.3f} %")
print(f"Gaussian pupil: brighter at {(smooth_change > 0).sum()} of "
      f"{len(distances)} distances")
print("verified")
```

Printed output:

```
Wavelength: 193 nm; NA: 0.60
Contact side: 160 nm; assist side: 70 nm
Wavelength/NA: 321.7 nm
Kernel zeros: 196.2, 359.2, 520.8 nm
Kernel minimum at 262.9 nm, K/K(0) = -0.1323
Next maximum at 430.9 nm, K/K(0) = 0.0645
Neutral distances, finite assist: 198.3, 360.3 nm
Bare contact centre: field 0.6333, intensity 0.4011 (clear = 1)
Distances tested: 45, from 120 to 560 nm
Largest gap between the two roads: 7.2e-16 (clear = 1)
Line points, assist at 260 nm: same sign, brighter: 47
  opposite sign, weak, dimmer: 22
  opposite sign, not weak, brighter: 32
  first positions of these exceptions: 210, 215, 220, 225, 230, 235, 240, 245, 250, 255, 260, 265 nm
Threshold that prints the bare contact at 160 nm: 0.2215 (clear = 1)
ASSIST AT 260 nm: added field at contact centre -0.01812
  cross term -0.02295, squared term 0.00033 (clear = 1)
  centre intensity 0.3785 (clear = 1), change -5.64 %
  change with four assists: -21.58 %
  printed width across the assist axis: 150.0 nm
  change with a 180 degree assist: +5.80 %
  at assist site: main field -0.0646, added field +0.1431
  site intensity before 0.0042, after 0.0062 (clear = 1)
  peak within 50 nm of the site: 0.0153 (clear = 1)
  change, source sigma 0.3: -4.19 %
  change, defocus 100 nm: -5.74 %
  change, vector imaging in air: -5.63 %
  change, resist blur std dev 20 nm: -5.40 %
  change, assist amplitude 0.8 and phase 20 deg: -4.25 %
  change, dipole at 0.6 of pupil radius: +6.47 %
ASSIST AT 430 nm: added field at contact centre +0.00886
  cross term +0.01122, squared term 0.00008 (clear = 1)
  centre intensity 0.4124 (clear = 1), change +2.82 %
  change with four assists: +11.50 %
  printed width across the assist axis: 164.8 nm
  change with a 180 degree assist: -2.78 %
  at assist site: main field +0.0319, added field +0.1431
  site intensity before 0.0010, after 0.0306 (clear = 1)
  peak within 50 nm of the site: 0.0307 (clear = 1)
  change, source sigma 0.3: +1.14 %
  change, defocus 100 nm: +2.76 %
  change, vector imaging in air: +2.82 %
  change, resist blur std dev 20 nm: +2.70 %
  change, assist amplitude 0.8 and phase 20 deg: +2.12 %
  change, dipole at 0.6 of pupil radius: +1.04 %
Gaussian pupil, assist at 260 nm: change +2.021 %
Gaussian pupil: brighter at 45 of 45 distances
verified
```
